# Leakage Q of a solidly mounted resonator per mirror pair

## Problem

An aluminium nitride plate vibrates in its thickness direction at $f_0=2.00$ GHz. It is half a longitudinal wavelength thick and has a free upper face. Below it lie $N$ pairs of layers on a thick silicon substrate. In each pair the upper layer is silicon dioxide and the lower one tungsten, each a quarter of a longitudinal wavelength thick at $f_0$. Rough typical densities $\rho$, longitudinal speeds $V$ and shear speeds $V_s$ are given below. The impedance is $Z=\rho V$, with 1 MRayl $=10^6$ kg m$^{-2}$ s$^{-1}$.

| Material | $\rho$ (kg/m³) | $V$ (m/s) | $V_s$ (m/s) | $Z$ (MRayl) |
|---|---|---|---|---|
| AlN | 3260 | 11340 | 6070 | $Z_p=36.97$ |
| SiO₂ | 2200 | 5960 | 3760 | $Z_1=13.11$ |
| W | 19250 | 5200 | 2890 | $Z_2=100.10$ |
| Si | 2330 | 8430 | 5840 | $Z_s=19.64$ |

(a) If longitudinal radiation into the silicon is the sole loss, by what factor does one more pair raise $Q$? Is the factor the same for the first pair?

(b) Does the factor survive when the resonator works away from the mirror's centre frequency, or carries metal electrodes?

(c) How much of the gain remains once material loss and shear waves are counted?

## Solution

### Waves in one layer

Let $z$ increase downward, $v$ be the particle velocity and $F$ the compressive force per area, the negative of the stress. With time factor $e^{i\omega t}$ and stiffness $C=\rho V^2$, Newton's and Hooke's laws read

$$\frac{dF}{dz}=-i\omega\rho v,\qquad \frac{dv}{dz}=-\frac{i\omega}{C}F .$$

A downward wave $e^{-ikz}$, $k=\omega/V$, has $F=(\omega\rho/k)v=Zv$. This is the condition at the top of the substrate, from which nothing returns. For a layer of thickness $d$ and phase $\theta=kd$, the solution with values $v_b,F_b$ at its bottom has at its top

$$v_t=v_b\cos\theta+\frac{iF_b}{Z}\sin\theta,\qquad F_t=F_b\cos\theta+iZv_b\sin\theta. \tag{1}$$

The plate is piezoelectric, so its stress is $C\,\partial u/\partial z-hD$, where $u$ is the displacement, $h$ the piezoelectric constant, $D$ the electric displacement and $C$ the stiffness at fixed $D$. At open circuit no charge flows, and without free charge inside the plate $D$ is uniform; its oscillating part is therefore zero. The plate then obeys (1) with the stiffened speed listed above. This is the parallel resonance, placed here at $f_0$.

The half-wave plate is $V/(2f_0)=2835$ nm thick. The quarter-wave layers measure $V/(4f_0)=745$ nm for the oxide and 650 nm for tungsten.

### What a pair does to the load

For $\theta=\pi/2$, (1) gives $v_t=iF_b/Z$ and $F_t=iZv_b$. If the layer rests on a load $Z_L=F_b/v_b$, the impedance at its top is

$$\frac{F_t}{v_t}=\frac{Z^2v_b}{F_b}=\frac{Z^2}{Z_L}.$$

Tungsten turns $Z_L$ into $Z_2^2/Z_L$. The oxide above it turns this into $Z_1^2Z_L/Z_2^2=Z_L/r^2$, where $r=Z_2/Z_1=7.634$. After $N$ pairs the plate rests on

$$Z_{\rm in}=Z_s\,r^{-2N}. \tag{2}$$

A small $Z_{\rm in}$ means that the lower face moves almost freely: it has a large velocity but transmits little force.

### Leakage and stored energy

Let $v_0$ be the velocity amplitude at the lower face. The mean radiated power per area is

$$P=\tfrac12{\rm Re}(Fv^*)=\tfrac12Z_{\rm in}v_0^2 .$$

For $Z_{\rm in}\ll Z_p$ the motion is nearly a standing wave, with velocity amplitude $v_0|\cos kz|$ in the plate. Its energy equals its greatest kinetic energy, because the strain vanishes when the velocity peaks:

$$E_p=\int_0^d\tfrac12\rho v_0^2\cos^2kz\,dz=\tfrac14\rho d\,v_0^2=\frac{Z_pv_0^2}{8f_0},$$

where $\rho d=\rho V/(2f_0)=Z_p/(2f_0)$ was used.

The mirror stores energy too. In the first oxide layer the velocity amplitude falls from $v_0$ to nearly zero. In the tungsten below, it rises again. To find its value at the bottom of the pair, apply (1) twice: the force at the top of the tungsten is $iZ_2v_b$, so the velocity at the top of the oxide is $i(iZ_2v_b)/Z_1=-rv_b$. The velocity amplitude thus falls by $r$ per pair.

A quarter-wave layer with greatest velocity $v_m$ holds $\frac14\rho d\,v_m^2=Zv_m^2/(16f_0)$, since now $\rho d=Z/(4f_0)$. The first pair therefore holds

$$\frac{Z_1v_0^2}{16f_0}+\frac{Z_2(v_0/r)^2}{16f_0}=\frac{Z_1v_0^2}{16f_0}\left(1+\frac1r\right),$$

and each later pair holds $r^{-2}$ times the energy of the one above. The geometric sum is $(1-r^{-2N})/(1-r^{-2})$. With $1-r^{-2}=(1-1/r)(1+1/r)$, the ratio of mirror energy to plate energy becomes

$$\frac{E_m}{E_p}=\beta(1-r^{-2N}),\qquad \beta=\frac{Z_1}{2Z_p(1-1/r)}=0.204 .$$

Hence, for $N\ge1$ and to leading order in $Z_{\rm in}/Z_p$,

$$Q_N=\frac{2\pi f_0(E_p+E_m)}{P}=\frac{\pi Z_p}{2Z_s}\,r^{2N}\left[1+\beta(1-r^{-2N})\right]. \tag{3}$$

The gain from one further pair is

$$\frac{Q_{N+1}}{Q_N}=r^2\,\frac{1+\beta(1-r^{-2N-2})}{1+\beta(1-r^{-2N})}\simeq r^2=58.3 .$$

The impedance ratio enters squared because leakage is a power: the velocity reaching the substrate falls by $r$ per pair, and the power by $r^2$. If the tungsten impedance is 5 % lower or higher than listed, with the oxide unchanged, $r^2$ becomes 52.6 or 64.3. "Roughly sixty" is as fine as the rough data allow.

### The first pair

Without a mirror, $Z_s/Z_p=0.531$ is not small, and the resonance must be found at a complex frequency $f=xf_0$. A free oscillation has energy proportional to $e^{-4\pi\,{\rm Im}f\,t}$, so $Q={\rm Re}f/(2\,{\rm Im}f)$. Put $F_b=Z_sv_b$ and $\theta=\pi x$ in (1) and require $F_t=0$ at the free top:

$$Z_s\cos\pi x+iZ_p\sin\pi x=0\quad\Rightarrow\quad\tan\pi x=\frac{iZ_s}{Z_p}.$$

With $x=1+i\epsilon$ the left side is $i\tanh\pi\epsilon$. For $Z_s<Z_p$ this gives

$$Q_0=\frac1{2\epsilon}=\frac{\pi}{2\,{\rm artanh}(Z_s/Z_p)}=2.65 .$$

Dividing (3) at $N=1$ by this result separates the gain of the first pair into three factors:

$$\frac{Q_1}{Q_0}=r^2\,\left[1+\beta(1-r^{-2})\right]\,\frac{{\rm artanh}(Z_s/Z_p)}{Z_s/Z_p}\approx58.3\times1.20\times1.11\approx78 .$$

The second factor is the energy newly stored in the mirror. The third reflects the strong damping of the bare plate. Both exceed one, so the first pair gains more than $r^2$.

### A table of cases

The leakage $Q$ below comes from the complex frequency at which the whole stack has $F=0$ at its top and $F=Z_sv$ at its bottom, found by secant iteration. "Gain" compares a row with the row above. The last column adds the material loss treated further below.

| $N$ | $Z_{\rm in}$ (MRayl) | Leakage $Q$ | Gain | $Q$ with material loss |
|---|---|---|---|---|
| 0 | 19.6 | 2.65 | – | – |
| 1 | 0.337 | 207 | 77.9 | 189 |
| 2 | $5.78\times10^{-3}$ | $1.21\times10^4$ | 58.5 | 1890 |
| 3 | $9.92\times10^{-5}$ | $7.05\times10^5$ | 58.3 | 2233 |
| 4 | $1.70\times10^{-6}$ | $4.11\times10^7$ | 58.3 | 2240 |

For one pair, (3) gives 206.9 against 206.7 from the complex frequency, a difference of 0.1 % of the latter. For two pairs both give 12091.

A further oxide layer, placed between the last tungsten layer and the silicon, changes the load from $Z_s$ to $Z_1^2/Z_s$. At leading order it multiplies $Q$ by $(Z_s/Z_1)^2=2.24$. With two pairs the complex frequency gives $2.71\times10^4$ instead of $1.21\times10^4$, the same factor. Equation (2) still supplies $r^{-2}$ for every added pair, whatever the load.

### Away from the centre frequency

Write (1) as a matrix acting on $(v,F)$. Both layers of a pair have the phase $\theta=\pi f/(2f_0)$. The diagonal elements of the product of their matrices are $\cos^2\theta-r\sin^2\theta$ and $\cos^2\theta-r^{-1}\sin^2\theta$. The determinant is one, so the eigenvalues are $\lambda$ and $1/\lambda$, and half their sum is

$$\frac{\lambda+\lambda^{-1}}2=\cos^2\theta-\tfrac12\left(r+\tfrac1r\right)\sin^2\theta .$$

Where this is below $-1$, set $\lambda=-e^{\mu}$, so that

$$\cosh\mu=\tfrac12\left(r+\tfrac1r\right)\sin^2\theta-\cos^2\theta . \tag{4}$$

In a long mirror the amplitude falls by $e^{\mu}$ per pair, and the transmitted power by $e^{2\mu}$. At $\theta=\pi/2$, (4) gives $e^\mu=r$, as before. Since $\sin^2\theta$ has its maximum there, a small detuning changes the factor in second order alone.

The series resonance, at which the voltage across the plate vanishes, is a useful case. Take a plate with free faces and measure $z$ from its middle, with $u=A\sin kz$ and $\varphi=kd/2$. Zero stress at the faces gives $CkA\cos\varphi=hD$. The field is $-h\,\partial u/\partial z+D/\varepsilon$, where $\varepsilon$ is the permittivity at fixed strain. Zero voltage therefore requires $Dd/\varepsilon=2hA\sin\varphi$. Eliminating $A$,

$$\frac{d}{\varepsilon}=\frac{2h^2}{Ck}\tan\varphi\quad\Rightarrow\quad\frac{\varphi}{\tan\varphi}=\frac{h^2\varepsilon}{C}\equiv k_t^2 .$$

The parallel resonance has $\varphi=\pi/2$. For an assumed coupling $k_t^2=0.065$, the series resonance of the free plate lies at 0.973 of its frequency; the mirror moves it slightly closer to $f_0$. There (4) gives a gain of 58.0 per pair, hardly less than at the centre.

At $0.7f_0$ the gain has dropped to 31. It reaches one at the edge of the stop band, where $\cosh\mu=1$. Writing $s=\frac12(r+1/r)$, this means $s(1-\cos^2\theta)-\cos^2\theta=1$, or

$$\cos^2\theta=\frac{s-1}{s+1}=\left(\frac{r-1}{r+1}\right)^2 .$$

The lower edge is at $\theta=\frac\pi2(1-w)$, where $\cos\theta=\sin(\pi w/2)$. Its distance from the centre, as a fraction of $f_0$, is thus

$$w=\frac2\pi\arcsin\frac{r-1}{r+1}=0.558 .$$

Beyond this edge, within the adjoining pass band, more pairs no longer produce exponential isolation.

### Electrodes

Place 150 nm of molybdenum on each face of the plate, with density 10200 kg/m³ and speed 6250 m/s, both rough values. Its impedance is $Z_e=63.8$ MRayl and its phase $\theta_e=2\pi f_0d_e/V_e=0.302$.

By (1), an electrode with a free outer face presents $iZ_e\tan\theta_e$ to the plate. In the fundamental mode the middle of the plate is at rest. Carrying (1) through half the plate, whose full phase is $\phi$, gives

$$\cos\frac\phi2-\frac{Z_e\tan\theta_e}{Z_p}\sin\frac\phi2=0\quad\Rightarrow\quad\phi=2\arctan\frac{Z_p}{Z_e\tan\theta_e}.$$

To keep the resonance at $f_0$, the nitride must be thinned from 2835 to 1946 nm. The complex frequency of the full stack then yields $Q=1.35\times10^4$ for two pairs and $7.85\times10^5$ for three. The electrodes change the prefactor by about 11 %, while the gain stays at 58.3.

### Material loss

Give layer $i$ the complex stiffness $C_i(1+i/Q_i)$, where the $i$ in front of $1/Q_i$ is the imaginary unit. For strain amplitude $S$ the mean dissipated power density is $\frac12\omega C_i|S|^2/Q_i$. Near $f_0$ and for small leakage, the faces of every layer here lie at nodes or antinodes of the standing wave. The squares of sine and cosine then have the same average over the layer, so the layer has equal mean kinetic and elastic energies. Its total energy $E_i$ is therefore the integral of $\frac12C_i|S|^2$, and its loss is $\omega E_i/Q_i$. Adding this to the leakage gives, for weak loss,

$$\frac1Q=\frac1{Q_N}+\sum_i\frac{p_i}{Q_i},\qquad p_i=\frac{E_i}{E_{\rm total}} .$$

For many pairs the plate's share is $1/(1+\beta)=0.831$. The remainder divides between oxide and tungsten as $1:1/r$, which gives 0.150 and 0.020. Choose round values $Q_i=3000$ for the nitride and 1000 for each mirror material. Then

$$\sum_i\frac{p_i}{Q_i}=\frac{0.8305}{3000}+\frac{0.1499+0.0196}{1000}=4.46\times10^{-4},$$

a ceiling of $Q\approx2240$. The last column of the table was found from the complex frequency with these losses included. The second pair still brings a tenfold gain, from 189 to 1890. The third multiplies the leakage $Q$ by 58 but the total by just 1.18, because leakage was already a minor loss.

### Shear waves

At $f_0$ the same layers have different phases for shear:

$$\theta_1=\frac\pi2\,\frac{5960}{3760}=2.49,\qquad \theta_2=\frac\pi2\,\frac{5200}{2890}=2.83 .$$

The shear impedance ratio is $r_s=6.73$. With unequal phases, half the sum of the eigenvalues becomes

$$\cos\theta_1\cos\theta_2-\tfrac12\left(r_s+\tfrac1{r_s}\right)\sin\theta_1\sin\theta_2=0.756-0.646=0.11 .$$

This lies between $-1$ and $1$, so the eigenvalues are pure phases and shear waves do not decay through the mirror. Let $Z$ be the shear impedance at the top of the mirror, obtained by repeated use of (1), and $Z_p'$ that of the nitride. The reflected amplitude is $(Z-Z_p')/(Z+Z_p')$, up to a sign convention, and the transmitted fraction of the power is

$$T_s=1-\left|\frac{Z-Z_p'}{Z+Z_p'}\right|^2=\frac{4Z_p'\,{\rm Re}Z}{|Z+Z_p'|^2}.$$

For one to four pairs $T_s$ is 0.73, 0.91, 0.77 and 0.84: it varies, but does not fall steadily.

An ideal one-dimensional plate excites no shear. Finite lateral size or a tilted crystal axis can do so. Suppose that 1 % of the energy is in shear motion. This energy meets the mirror once per round trip $2d/V_s$ and loses the fraction $T_s$. With $d=V/(2f_0)$, its own quality factor is roughly

$$Q_s\approx\frac{2\pi f_0(2d/V_s)}{T_s}=\frac{2\pi V}{V_sT_s}=\frac{11.7}{T_s}.$$

For two pairs $Q_s\approx13$, and a 1 % share limits the total to about 1300. Combined with the 1890 above, this leaves $Q\approx800$. For three pairs the estimate is about 900. The limit varies inversely with the assumed share. Dividing by $T_s$ assumes a small loss per round trip, which does not hold here. For a wave left to decay, $T_s$ is replaced by $-\ln(1-T_s)$. For the bare plate on silicon, where the transmitted fraction is 0.906, that rule gives the exact $Q_0=2.65$, while division by the fraction gives 6.9. Applied to shear, it gives $Q_s\approx5$ and 8 for two and three pairs, and totals of about 400 and 600.

This estimate treats the shear motion as a freely travelling wave. Shear driven at $f_0$ instead forms a pattern whose phase at the lower face is set by the drive, and little power escapes if that face hardly moves. With equal and opposite shear forces on the two faces of the plate, for example, $Q_s$ for two pairs is about 300 rather than 13, and a 1 % share would then hardly matter. Forces in the same direction, or on one face alone, give instead $Q_s$ of 6 to 7; these driven values count the energy in the plate. The totals of 800 and 900 therefore illustrate strong shear leakage; they are not predictions.

### Beside real devices

Aluminium nitride resonators of this type near 2 GHz have total $Q$ of roughly one to a few thousand. The leakage values for three and four pairs are far above that range and describe one loss channel, not a device. They assume purely longitudinal, lossless motion, which real devices do not have. For two pairs, the assumed material losses and the free-wave estimate of shear leakage move $Q$ from about 12000 to between about 400 and 800. Lateral leakage and electrode resistance, which are not estimated here, would lower it further. Mirrors can also be given layer thicknesses other than a quarter wave, chosen to reflect both wave types; the factor $r^2$ then no longer applies as it stands.

**Answers.** (a) Each pair after the first raises the longitudinal leakage $Q$ by about $r^2\approx58$; the first raises it by about 78. (b) The factor is nearly unchanged at the series resonance and with the electrodes considered, but falls towards the edge of the stop band. (c) With the material losses assumed here, the third pair raises the total $Q$ by only about 18 %; with shear leakage included the gain stays small, a factor of about 1.2 to 1.5 in the two free-wave estimates, and depends on how $T_s$ happens to vary with the number of pairs.

Numerical values quoted here were computed with a short program.
